# Inferring density and hole depth of a hydrogen plasma from the solvability conditions of its van Kampen expansion

## 1. The singular equation and its index

Let the contour be the real line, run from left to right and closed at infinity. The upper half-plane lies to its left and carries the superscript $+$. Let $\varphi$ and $f$ be Hölder continuous on the closed line and vanish at infinity. Let $a$ and $b$ be Hölder continuous there, with $a\to1$ and $b\to0$ at infinity and $a\pm b\neq0$. The dominant singular equation is

$$a(t)\varphi(t)+\frac{b(t)}{\pi i}\,\mathrm P\!\!\int\frac{\varphi(s)\,ds}{s-t}=f(t).$$

With the Cauchy integral $\Phi(z)=\frac1{2\pi i}\int\frac{\varphi(s)\,ds}{s-z}$, the Plemelj formulas read

$$\Phi^+-\Phi^-=\varphi,\qquad \Phi^++\Phi^-=\frac1{\pi i}\,\mathrm P\!\!\int\frac{\varphi(s)\,ds}{s-t}.$$

Inserting them and collecting terms gives

$$\Phi^+=G\,\Phi^-+\frac{f}{a+b},\qquad G=\frac{a-b}{a+b},\qquad \kappa=\frac1{2\pi}[\arg G]_{-\infty}^{\infty}.$$

The function $(t-i)/(t+i)$ gains the phase $2\pi$ along the line. Hence $G=\left(\frac{t-i}{t+i}\right)^{\kappa}e^{L(t)}$ with a single-valued $L$ that vanishes at infinity. Let $\Lambda$ be the Cauchy integral of $L$, so that $L=\Lambda^+-\Lambda^-$, and set $\Psi=e^{-\Lambda}\Phi$. Then

$$\Psi^+=\left(\frac{t-i}{t+i}\right)^{\kappa}\Psi^-+H^+-H^-,$$

where $H(z)$ is the Cauchy integral of $e^{-\Lambda^+}f/(a+b)$.

**Case $\kappa\ge0$.** A particular solution is $\Psi^+=H^+$, $\Psi^-=\left(\frac{z+i}{z-i}\right)^{\kappa}H^-$, which is analytic in the lower half-plane. For $f=0$, the functions $(z+i)^\kappa\Psi^+$ and $(z-i)^\kappa\Psi^-$ continue each other to an entire function that grows more slowly than $|z|^\kappa$. By Liouville's theorem it is a polynomial of degree at most $\kappa-1$, and it is zero for $\kappa=0$. Each such polynomial gives a solution, so there are $\kappa$ independent homogeneous solutions.

**Case $\kappa<0$.** Put $m=|\kappa|$. Now $\Psi^+-H^+$ and $\left(\frac{z+i}{z-i}\right)^m\Psi^--H^-$ continue each other to an entire function that vanishes at infinity, so both are zero. Then $\Psi^-=\left(\frac{z-i}{z+i}\right)^mH^-$. This is analytic if and only if $H^-$ has a zero of order at least $m$ at $z=-i$. These are $m=|\kappa|$ solvability conditions, and the solution is unique when they hold.

## 2. Van Kampen modes

Take electrons of density $n$ with normalised one-dimensional velocity distribution $F_0(v)$, and protons as an immobile neutralising background. A perturbation $g(v,t)e^{ikx}$ with $k>0$ obeys the linearised Vlasov–Poisson equation

$$\partial_t g+ikv\,g=ik\,\eta(v)\int g\,dv',\qquad \eta=\frac{\omega_p^2}{k^2}F_0',\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0m_e}.$$

For a time factor $e^{-ikut}$ with real $u$ and unit density $\int g\,dv=1$, the solutions are the van Kampen modes

$$g_u(v)=\mathrm P\frac{\eta(v)}{v-u}+\lambda(u)\,\delta(v-u),\qquad \lambda(u)=1-\mathrm P\!\!\int\frac{\eta(v)\,dv}{v-u}.$$

Expanding an initial perturbation as $g(v)=\int\varphi(u)g_u(v)\,du$ requires

$$\lambda(v)\varphi(v)-\eta(v)\,\mathrm P\!\!\int\frac{\varphi(u)\,du}{u-v}=g(v).$$

This is the dominant equation with $a=\lambda$, $b=-\pi i\eta$ and $f=g$. Define the dielectric function off the real line by

$$\varepsilon(z)=1-\int\frac{\eta(v)\,dv}{v-z},\qquad \varepsilon^\pm=\lambda\mp i\pi\eta .$$

Thus $a+b=\varepsilon^+$, $a-b=\varepsilon^-$ and $G=\varepsilon^-/\varepsilon^+$. Since $\eta$ is real, $\varepsilon^-$ is the complex conjugate of $\varepsilon^+$. Let $\varepsilon^+$ have no zero on the line, and let $\varepsilon$ have $N$ zeros in the upper half-plane, counted with multiplicity. Because $\varepsilon\to1$ at infinity, the argument principle gives $[\arg\varepsilon^+]=2\pi N$. Therefore

$$\kappa=-2N .$$

The $2N$ conditions have a direct form. The reduced equation is $\varepsilon^+\Phi^+-\varepsilon^-\Phi^-=g$, so

$$\varepsilon(z)\Phi(z)=\frac1{2\pi i}\int\frac{g(v)\,dv}{v-z}.$$

For simple zeros $z_j$, a solution exists if and only if $\int g(v)\,dv/(v-z_j)=0$ at each of them.

The same integral governs growth. Let $\rho(t)=\int g(v,t)\,dv$. Its transform $\hat\rho(z)=\int_0^\infty\rho\,e^{ikzt}dt$, taken for large $\operatorname{Im}z$, follows from the Vlasov equation:

$$\hat\rho(z)=\frac{1}{ik\,\varepsilon(z)}\int\frac{g(v,0)\,dv}{v-z}.$$

A simple zero $z_j$ in the upper half-plane gives a pole of $\hat\rho$, and thus a growing term, unless the solvability integral vanishes there. A start that excites no growth therefore measures the position of the zero.

## 3. The inverse problem

Let $L_s(v)=\frac{s/\pi}{v^2+s^2}$. The model is an electron distribution with a depleted centre,

$$F_0=(1+h)L_\sigma-hL_\tau,\qquad \sigma>\tau>0,\quad h>0,$$

with assumed widths $\sigma=$ 2000 km/s and $\tau=$ 1000 km/s. The density $n$ and the hole depth $h$ are unknown.

A linear kinetic calculation starts from a perturbation proportional to $L_p-rL_q$, with $p=$ 200 km/s and $q=$ 4200 km/s. For general $r$ the density perturbation contains one growing part, which does not oscillate. The ratio $r$ is tuned until this part disappears. The following values are made for this exercise and rounded.

| run | $k$ (m⁻¹) | null ratio $r$ |
|---|---|---|
| 1 | 1000 | 5.50 |
| 2 | 2500 | 11.55 |
| 3 | 4000 | no growth from $L_p$ or $L_q$ alone |

Each ratio has an independent standard uncertainty $\delta r=$ 0.02, rounding included. Find $n$ and $h$ with their uncertainties, and test the result against run 3.

## 4. From a null ratio to a zero of the dielectric function

For $\operatorname{Im}z>0$, closing the integral in the lower half-plane gives

$$\int\frac{L_s(v)\,dv}{v-z}=-\frac1{z+is}.$$

Growth without oscillation means $z=iy$ with $y>0$, and the growth rate is $ky$. The solvability integral of the start becomes

$$i\left[\frac1{y+p}-\frac r{y+q}\right]=0\quad\Longrightarrow\quad y=\frac{q-rp}{r-1}.$$

The start is real, so the integral at the conjugate zero $-iy$ is the complex conjugate and vanishes too. One real ratio thus satisfies both conditions of a pair. The data give $y_1=$ 689 km/s and $y_2=$ 179 km/s.

## 5. The dispersion relation and its winding

Put $\alpha=\omega_p^2(1+h)$ and $\beta=\omega_p^2h$. Differentiating the Cauchy integral of $L_s$ with respect to $z$, and integrating by parts, gives $\int L_s'(v)\,dv/(v-z)=(z+is)^{-2}$. Hence, in the upper half-plane,

$$\varepsilon(z)=1-\frac1{k^2}\left[\frac{\alpha}{(z+i\sigma)^2}-\frac{\beta}{(z+i\tau)^2}\right].$$

The condition $\varepsilon(iy)=0$ is

$$k^2=f(y),\qquad f(y)=\frac{\beta}{(y+\tau)^2}-\frac{\alpha}{(y+\sigma)^2}.$$

Wherever $f>0$, the first term exceeds the second, and $1/(y+\tau)>1/(y+\sigma)$. Therefore

$$S(y)=-f'(y)=\frac{2\beta}{(y+\tau)^3}-\frac{2\alpha}{(y+\sigma)^3}>0 .$$

So $f$ rises as $y$ decreases from any point where it is positive. A purely growing mode at wavenumber $k$ implies $k<k_c$, where

$$k_c^2=f(0)=\frac{\beta}{\tau^2}-\frac{\alpha}{\sigma^2}>0 .$$

It remains to find $N$ when $k_c^2>0$. The derivative is

$$F_0'(v)=-\frac{2v}{\pi}\left[\frac{(1+h)\sigma}{(v^2+\sigma^2)^2}-\frac{h\tau}{(v^2+\tau^2)^2}\right].$$

The ratio $(v^2+\tau^2)/(v^2+\sigma^2)$ increases with $v^2$, so the bracket has at most one zero in $v^2$. It is negative at $v=0$, because $\beta/\tau^2>\alpha/\sigma^2$ implies $\beta/\tau^3>\alpha/\sigma^3$. It is positive for large $v^2$. Thus $F_0$ has a minimum at $0$ and equal global maxima at two points $\pm v_m$.

The curve $\varepsilon^+(u)$ meets the real axis where $F_0'(u)=0$ and at its end point $1$. At the maxima, integration by parts gives

$$\lambda(\pm v_m)=1+\frac{\omega_p^2}{k^2}\int\frac{F_0(v_m)-F_0(v)}{(v\mp v_m)^2}\,dv>1 .$$

At the minimum, $\lambda(0)=1-k_c^2/k^2$. For $k<k_c$ this is negative, and $\operatorname{Im}\varepsilon^+=-\pi\eta$ changes there from positive to negative. The curve crosses the negative real axis once, anticlockwise, so $N=1$ and $\kappa=-2$. For $k>k_c$ it never crosses that axis, so $N=0$ and $\kappa=0$. This is the Penrose winding expressed as the index of the singular equation.

The remaining poles of the continued $\hat\rho$ lie below the real axis and give decaying terms. With the growing term cancelled, the density perturbation decays.

## 6. Solving for the parameters

For the two growing runs write $P_j=(y_j+\sigma)^{-2}$ and $Q_j=(y_j+\tau)^{-2}$. The relations are linear in the unknowns:

$$\beta Q_j-\alpha P_j=k_j^2,\qquad j=1,2 .$$

Their solution is

$$\alpha=\frac{Q_1k_2^2-Q_2k_1^2}{D},\qquad \beta=\frac{P_1k_2^2-P_2k_1^2}{D},\qquad D=P_1Q_2-P_2Q_1 .$$

The ratio $Q/P=[(y+\sigma)/(y+\tau)]^2$ decreases with $y$. Since $y_2<y_1$, it follows that $D>0$, and the solution is unique. Finally

$$\omega_p^2=\alpha-\beta,\qquad n=\frac{\varepsilon_0m_e}{e^2}(\alpha-\beta),\qquad h=\frac{\beta}{\alpha-\beta}.$$

The data yield $\omega_p=$ 5.65 × 10⁹ s⁻¹, $n=$ 1.00 × 10¹⁶ m⁻³ and $h=$ 0.799.

The distribution must not be negative. Multiplying out $F_0\ge0$ gives

$$v^2[(1+h)\sigma-h\tau]+\sigma\tau[(1+h)\tau-h\sigma]\ge0 .$$

The first bracket is positive, so the condition for all $v$ is $h\le\tau/(\sigma-\tau)=$ 1. The inferred depth satisfies it.

## 7. How errors in the data carry through

Differentiating the null condition gives

$$dy_j=-\frac{(y_j+p)^2}{q-p}\,dr_j .$$

Differentiating $\beta Q_j-\alpha P_j=k_j^2$ at fixed $k_j$ gives $Q_j\,d\beta-P_j\,d\alpha=S_j\,dy_j$, with $S_j=S(y_j)$. Hence

$$d\alpha=\frac{Q_1S_2\,dy_2-Q_2S_1\,dy_1}{D},\qquad d\beta=\frac{P_1S_2\,dy_2-P_2S_1\,dy_1}{D}.$$

For the density this means

$$\frac{dn}{n}=\frac{(Q_1-P_1)S_2\,dy_2-(Q_2-P_2)S_1\,dy_1}{D\,\omega_p^2}.$$

For the depth, $dh=(\alpha\,d\beta-\beta\,d\alpha)/\omega_p^4$. The combinations $\beta Q_j-\alpha P_j$ that arise equal $k_j^2$, so

$$dh=\frac{k_2^2S_1\,dy_1-k_1^2S_2\,dy_2}{D\,\omega_p^4}.$$

The critical wavenumber varies as

$$dk_c=\frac{1}{2k_cD}\left[\left(\frac{P_1}{\tau^2}-\frac{Q_1}{\sigma^2}\right)S_2\,dy_2-\left(\frac{P_2}{\tau^2}-\frac{Q_2}{\sigma^2}\right)S_1\,dy_1\right].$$

The table lists the first-order shifts caused by raising one ratio by $\delta r$. Independent errors combine as the root of the sum of squares.

| quantity | from $r_1$ | from $r_2$ | combined |
|---|---|---|---|
| $\delta n/n$ (percent) | 1.15 | −0.373 | 1.21 |
| $\delta h$ | −0.00443 | 5.51 × 10⁻⁴ | 0.00446 |
| $\delta k_c$ (m⁻¹) | 3.32 | −4.25 | 5.40 |

Three consequences follow from the formulas.

- Since $Q_j>P_j$, each datum shifts $n$ and $h$ in opposite directions. Their errors are negatively correlated, with coefficient −0.982.
- For given $S_j\,dy_j$, the shifts of $\alpha$ and $\beta$ scale as $1/D$, and $D$ vanishes when $y_1=y_2$. Two runs with nearly equal zeros determine the parameters poorly.
- The factor multiplying $dy_1$ in $dk_c$ vanishes as $y_2\to0$, because then $P_2\to\sigma^{-2}$ and $Q_2\to\tau^{-2}$. A run close to the threshold thus shields $k_c$ from the error of the other run. Here the relative uncertainty of $k_c$ is smaller than that of $n$.

The linearisation can be tested by repeating the full inversion with $r_1+\delta r$. The density then changes by 1.15 percent, against the first-order value 1.15 percent.

## 8. Result and checks

Within the model and its assumed widths, the inferred parameters are

- $n=$ 1.00 × 10¹⁶ m⁻³ with standard uncertainty 1.2 × 10¹⁴ m⁻³,
- $h=$ 0.799 with standard uncertainty 0.0045.

They predict $k_c=$ 3339 m⁻¹ with standard uncertainty 5.4 m⁻¹. Runs 1 and 2 lie below this value and have $\kappa=-2$. Run 3 lies above it by more than three standard uncertainties and has $\kappa=0$. It therefore has no growing mode, in agreement with the third row of the data, which did not enter the inversion.

A further check uses the expansion itself. At the null ratio of run 1 the amplitude is

$$\varphi(u)=\Phi^+-\Phi^-=\frac1\pi\operatorname{Im}\left\{\frac{1}{\varepsilon^+(u)}\left[\frac{r_1}{u+iq}-\frac1{u+ip}\right]\right\}.$$

Every van Kampen mode has unit density, so $\int\varphi\,du$ must equal $\int(L_p-r_1L_q)\,dv=1-r_1$. Numerical integration with the inferred parameters gives −4.50, and $1-r_1=$ −4.50. At this ratio the continuum modes represent the start without a discrete mode.